# Real-space invariants at C2 and C4 centres from Bloch symmetry eigenvalues: a numerical check

```python
# Real-space invariants (RSIs) at C2/C4 centres, spinless bands, plane groups p2 and p4.
# m_l: Wannier orbitals at a centre with C4 eigenvalue i^l (m+- for C2).
# RSIs: delta_l = m_l - m_0 (C4), delta = m- - m+ (C2). Centres a=(0,0), b=(1/2,1/2), c=(1/2,0).
# G_l, M_l, X+-: Bloch multiplicities; N bands; nu: symmetry indicator; C: Chern number.
# Tested: momentum formulas for delta; delta integer <=> nu=0; nu=C mod 4; atomic data <=> delta integer and N>=Nmin;
# for atomic data, obstructed <=> delta!=0 at an empty centre; fragile example; local trace Tr[g P]; ethylene.
# Lengths of lattice models in lattice constants, energies in hartree (Eh).
import numpy as np
from itertools import product, combinations, combinations_with_replacement as cwr
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
pi = np.pi
ROT = np.array([[0, -1], [1, 0]])
A_, B_, C1, C2 = (0., 0.), (.5, .5), (.5, 0.), (0., .5)
rot = lambda j: np.linalg.matrix_power(ROT, j)
fmt = lambda v: "[" + " ".join("%g" % (round(float(x), 4) + 0.0) for x in v) + "]"

def image(tau, l, b, j, w):
    p = np.array(w) + rot(j) @ (np.array(tau[b]) - np.array(w))
    for c in range(len(tau)):
        d = p - np.array(tau[c])
        if l[c] == l[b] and np.allclose(d, np.round(d)):
            return c, np.round(d).astype(int)
    raise ValueError

def sew_eigs(m, K, j):
    tau, l = m['tau'], m['l']; n = len(tau); K = np.array(K, float)
    D = np.zeros((n, n), complex)
    for b in range(n):
        c, d = image(tau, l, b, j, A_)
        D[c, b] = 1j ** (l[b] * j) * np.exp(-1j * (rot(j) @ K) @ d)
    H = m['H'](np.array(K[0]), np.array(K[1]))
    assert np.allclose(D @ H, H @ D, atol=1e-12)
    U = np.linalg.eigh(H)[1][:, m['bands']]
    return np.linalg.eigvals(U.conj().T @ D @ U)

def count(ev, n):
    c = [int(np.sum(abs(ev - np.exp(2j * pi * q / n)) < 1e-8)) for q in range(n)]
    assert sum(c) == len(ev)
    return c
TRIM = [(0, 0), (pi, 0), (0, pi), (pi, pi)]
data_p4 = lambda m: count(sew_eigs(m, (0, 0), 1), 4) + count(sew_eigs(m, (pi, pi), 1), 4) + count(sew_eigs(m, (pi, 0), 2), 2)
data_p2 = lambda m: sum((count(sew_eigs(m, K, 2), 2) for K in TRIM), [])

def rsi_p4(B):
    G, M, Xm = np.array(B[:4]), np.array(B[4:8]), B[9]; S, D = G + M, G - M
    return np.array([-S[0]/2 + (S[1]-S[3])/4 + Xm/2, (S[2]-S[0])/2, -S[0]/2 - (S[1]-S[3])/4 + Xm/2,
                     (2*G[1]+2*M[3]-D[0]+D[2])/4 - Xm/2, (D[2]-D[0])/2,
                     (2*G[3]+2*M[1]-D[0]+D[2])/4 - Xm/2, (D[1]+D[3])/2])
def rsi_p2(B):  # order of centres: (0,0), (1/2,0), (0,1/2), (1/2,1/2)
    g, x, y, m = B[1::2]; N = B[0] + B[1]
    return np.array([(g+x+y+m)/2 - N, (g-x+y-m)/2, (g+x-y-m)/2, (g-x-y+m)/2])
nu_p4 = lambda B: (B[1]+B[5] + 2*(B[2]+B[6]) + 3*(B[3]+B[7]) + 2*B[9]) % 4
site_min = lambda d: d.sum() + 4 * max(0, -d.min())
nmin_p4 = lambda d: site_min(d[:3]) + site_min(d[3:6]) + 2 * abs(d[6])
isint = lambda d: np.allclose(d, np.round(d))

def atomic(tau, l):
    n = len(tau)
    return dict(tau=tau, l=l, H=lambda kx, ky: np.zeros((n, n), complex), bands=list(range(n)))

# elementary band representations from explicit sewing matrices
E4 = np.array([data_p4(atomic([w], [q])) for w in (A_, B_) for q in range(4)]
              + [data_p4(atomic([C1, C2], [q, q])) for q in (0, 1)]).T
E2 = np.array([data_p2(atomic([w], [q])) for w in (A_, C1, C2, B_) for q in (0, 1)]).T
defn4 = lambda p: np.array([p[1]-p[0], p[2]-p[0], p[3]-p[0], p[5]-p[4], p[6]-p[4], p[7]-p[4], p[9]-p[8]])
for i in range(10): assert np.allclose(rsi_p4(E4[:, i]), defn4(np.eye(10)[i]))
for i in range(8): assert np.allclose(rsi_p2(E2[:, i]), np.eye(8)[i][1::2] - np.eye(8)[i][0::2])
gen = data_p4(atomic([tuple(rot(j) @ np.array([.13, .31])) for j in range(4)], [0]*4))
for sl in (slice(0, 4), slice(4, 8), slice(8, 10)): assert list(E4[:, sl].sum(1)) == gen
assert np.allclose(rsi_p4(gen), 0)
print("general orbit, p4 data (G0-3,M0-3,X+-):", fmt(gen))
def gcd_minors(E, k):
    r = np.array(list(combinations(range(len(E)), k)))
    d = np.linalg.det(E[r[:, None, :, None], r[None, :, None, :]].astype(float))
    return int(np.gcd.reduce(np.abs(np.round(d)).astype(int).ravel()))
for name, E, rk, z in (("p2", E2, 5, 2), ("p4", E4, 8, 4)):
    r = np.linalg.matrix_rank(E); g1, g0 = gcd_minors(E, r), gcd_minors(E, r - 1)
    assert (r, g1, g0) == (rk, z, 1)
    print(name, "EBR rank", r, "; gcd of rank minors", g1, "; of next lower", g0)

def ebr_sums(E, dims, N, allowed):
    return {tuple(E[:, list(c)].sum(1)) for s in range(1, N + 1) for c in cwr(allowed, s)
            if sum(dims[i] for i in c) == N}
comp = lambda N, k: [c for c in product(range(N + 1), repeat=k) if sum(c) == N]
dim4 = [1]*8 + [2, 2]
ecol = dict(a=[0, 1, 2, 3], b=[4, 5, 6, 7], c=[8, 9]); dsl = dict(a=[0, 1, 2], b=[3, 4, 5], c=[6])
for N in range(1, 5):
    full = ebr_sums(E4, dim4, N, range(10))
    sub = {s: ebr_sums(E4, dim4, N, sum((ecol[w] for w in s), [])) for s in ("a", "c", "ac", "ab")}
    tot = nint = nlow = nobs = 0
    for G, M, X in product(comp(N, 4), comp(N, 4), comp(N, 2)):
        B = G + M + X; d = rsi_p4(B); nu = nu_p4(B); tot += 1
        assert isint(d + nu * np.array([1, 2, 3, 1, 2, 3, 2]) / 4) and isint(d) == (nu == 0)
        ok = nu == 0 and N >= nmin_p4(d)
        assert ok == (B in full)
        if nu == 0:
            nint += 1; nlow += not ok; k = (N - nmin_p4(d)) / 4
            p = np.r_[np.r_[0, d[:3]] + max(0, -d[:3].min()) + k, np.r_[0, d[3:6]] + max(0, -d[3:6].min()),
                      max(0, -d[6]), max(0, d[6])]
            assert isint(p) and np.allclose(E4 @ p, B)
        if ok:
            for s in sub:
                empty = sum((dsl[w] for w in "abc" if w not in s), [])
                assert (B in sub[s]) == np.allclose(d[empty], 0)
            nobs += B not in sub["a"]
    print("p4 N=%d: data %d, integer RSI %d (of these N<Nmin %d), obstructed for atoms at a %d" % (N, tot, nint, nlow, nobs))
for N in range(1, 5):
    full = ebr_sums(E2, [1]*8, N, range(8)); tot = nint = nlow = 0
    for c in product(comp(N, 2), repeat=4):
        B = sum(c, ()); d = rsi_p2(B); tot += 1
        assert isint(d) == (sum(B[1::2]) % 2 == 0)
        ok = isint(d) and N >= abs(d).sum()
        assert ok == (B in full)
        nint += isint(d); nlow += isint(d) and not ok
    print("p2 N=%d: data %d, integer RSI %d (of these N<Nmin %d)" % (N, tot, nint, nlow))
for w in (A_, C1, C2, B_):   # Kramers pair: same C2 eigenvalues {i,-i} for every centre
    for K in TRIM:
        assert np.allclose(np.sort(sew_eigs(atomic([w, w], [.5, -.5]), K, 2).imag), [-1, 1])

# lattice models, real-space local traces and Chern numbers
def from_hops(hops, n):
    def H(kx, ky):
        h = np.zeros(np.shape(kx) + (n, n), complex)
        for a, b, R, t in hops: h[..., a, b] += t * np.exp(1j * (kx * R[0] + ky * R[1]))
        return h
    return H
both = lambda hs: hs + [(b, a, (-R[0], -R[1]), t) for a, b, R, t in hs]
L = 64; kk = 2 * pi * np.arange(L) / L; KX, KY = np.meshgrid(kk, kk, indexing='ij')
delta_from_chi = lambda ch: [sum((1j ** (-j * q) - 1) * ch[j - 1] for j in (1, 2, 3)).real / 4 for q in (1, 2, 3)]
def analyse(m):
    e, v = np.linalg.eigh(m['H'](KX, KY)); U = v[..., m['bands']]
    P = np.fft.ifft2(U @ U.conj().swapaxes(-1, -2), axes=(0, 1))
    R = np.array(list(product(range(-L//2, L//2), repeat=2)))
    def chi(j, w):
        s = 0
        for b, t in enumerate(m['tau']):
            Rw = R[np.abs(R + np.array(t) - np.array(w)).max(1) < L / 4]
            c, d = image(m['tau'], m['l'], b, j, w); x = (Rw - (Rw @ rot(j).T + d)) % L
            s += 1j ** (m['l'][b] * j) * P[x[:, 0], x[:, 1], b, c].sum()
        return s
    dr = np.array(delta_from_chi([chi(j, A_) for j in (1, 2, 3)])
                  + delta_from_chi([chi(j, B_) for j in (1, 2, 3)]) + [-chi(2, C1).real])
    lk = lambda X, Y: np.linalg.det(X.conj().swapaxes(-1, -2) @ Y)
    Ux, Uy = np.roll(U, -1, 0), np.roll(U, -1, 1); Uxy = np.roll(Ux, -1, 1)
    C = -np.angle(lk(U, Ux) * lk(Ux, Uxy) * lk(Uxy, Uy) * lk(Uy, U)).sum() / (2 * pi)
    B = data_p4(m); d = rsi_p4(B); err = abs(dr - d).max()
    assert err < 1e-3 and abs(C - round(C)) < 1e-8 and (round(C) - nu_p4(B)) % 4 == 0
    return B, d, err, int(round(C)), e, v

def hybrid(ga, la):
    hs = [(i, (i+1) % 4, (0, 0), -ga) for i in range(4)] + [(0, 1, (1, 0), -la), (3, 2, (1, 0), -la),
                                                          (0, 3, (0, 1), -la), (1, 2, (0, 1), -la)]
    return dict(tau=[(.2, .2), (-.2, .2), (-.2, -.2), (.2, -.2)], l=[0]*4, H=from_hops(both(hs), 4), bands=[0])
print("RSI order: a1 a2 a3 b1 b2 b3 c")
for ga, la, col in ((.10, .02, 0), (.02, .10, 4)):
    B, d, err, C, e, v = analyse(hybrid(ga, la)); gap = (e[..., 1] - e[..., 0]).min()
    assert B == list(E4[:, col]) and abs(gap - 2 * abs(la - ga)) < 1e-10 and nmin_p4(d) == 1
    print("hybrid gamma=%.2f lambda=%.2f Eh: data %s" % (ga, la, fmt(B)))
    print("  RSI %s Nmin %d C %d direct gap %.4f Eh, trace error %.1e" % (fmt(d), nmin_p4(d), C, gap, err))
e = np.linalg.eigvalsh(hybrid(.06, .06)['H'](KX, KY)); gap = (e[..., 1] - e[..., 0]).min()
assert gap < 1e-10
print("hybrid gamma=lambda=0.06 Eh: direct gap %.6f Eh" % gap)

t, s, tp, W = .05, .7, .01, .02
wd = [(1, (0, 0), 1), (1, (0, 1), 1), (2, (0, 0), -1), (2, (1, 0), -1),
      (0, (0, 0), s), (0, (1, 0), -s), (0, (1, 1), s), (0, (0, 1), -s)]
hops = [(a, b, (Rb[0]-Ra[0], Rb[1]-Ra[1]), t*ca*cb) for a, Ra, ca in wd for b, Rb, cb in wd]
hops += both([(0, 1, (0, 0), -tp), (0, 1, (-1, 0), -tp), (0, 2, (0, 0), -tp), (0, 2, (0, -1), -tp)])
lieb = dict(tau=[A_, C1, C2], l=[0]*3, H=from_hops(hops, 3), bands=[0, 1])
print("Lieb: t=%.2f Eh, corner amplitude s=%.1f, a-c hopping %.2f Eh" % (t, s, -tp))
B, dl, err, C, e, v = analyse(lieb)
Bu, du, erru, Cu, _, _ = analyse(dict(lieb, bands=[2]))
assert Bu == list(E4[:, 6]) and B == list(E4[:, 0] + E4[:, 8] - E4[:, 6]) and C == 0 and Cu == 0
assert tuple(B) not in ebr_sums(E4, dim4, 2, range(10)) and nmin_p4(dl) > 2
wk = np.zeros((L, L, 3), complex)
for a, R, c in wd: wk[..., a] += c * np.exp(-1j * (KX * R[0] + KY * R[1]))
ov = abs((wk.conj() * v[..., 2]).sum(-1))**2 / (abs(wk)**2).sum(-1)
top, bot = e[..., 1].max(), e[..., 2].min()
assert ov.min() > 0.9 and bot > top
print("  lower top %.4f Eh, upper bottom %.4f Eh, gap %.4f Eh" % (top, bot, bot - top))
print("  upper: data %s RSI %s C %d" % (fmt(Bu), fmt(du), Cu))
print("  upper: min squared overlap with d@b trial %.4f" % ov.min())
print("  lower: data %s RSI %s" % (fmt(B), fmt(dl)))
print("  lower: N 2, Nmin %d (a %d, b %d, c %d), C %d, trace error %.1e"
      % (nmin_p4(dl), site_min(dl[:3]), site_min(dl[3:6]), 2*abs(dl[6]), C, err))
d2 = rsi_p2(data_p2(lieb)); assert abs(d2).sum() > 2
print("  lower as p2: RSI %s Nmin %d" % (fmt(d2), abs(d2).sum()))
# open flake centred at b with C4-symmetric on-site disorder
off = lambda q: np.abs(np.array(lieb['tau'][q[0]]) + q[1:] - np.array(B_)).max()
sites = [q for q in product(range(3), range(-9, 11), range(-9, 11)) if off(q) < 8.6]
idx = {q: i for i, q in enumerate(sites)}; n = len(sites); Hf = np.zeros((n, n))
for (a0, x, y), i in idx.items():
    for a, b, R, tt in hops:
        if a == a0 and (b, x+R[0], y+R[1]) in idx: Hf[i, idx[(b, x+R[0], y+R[1])]] += tt
img = [image(lieb['tau'], lieb['l'], b, 1, B_) for b in range(3)]
p1 = np.array([idx[(img[b][0], int(-y + img[b][1][0]), int(x + img[b][1][1]))] for b, x, y in sites])
perm = [p1, p1[p1], p1[p1[p1]]]
lab = np.minimum.reduce([np.arange(n)] + perm)
Hf += np.diag(np.random.default_rng(1).uniform(-W, W, n)[lab])
assert np.allclose(Hf[np.ix_(p1, p1)], Hf) and np.allclose(Hf, Hf.T)
ef, vf = np.linalg.eigh(Hf); Uo = vf[:, ef < (top + bot) / 2]; Pf = Uo @ Uo.T
print("  flake: %d sites, disorder +-%.2f Eh, mu %.4f Eh" % (n, W, (top + bot) / 2))
errs = []
for rho in (1, 3, 5):
    win = np.array([i for q, i in idx.items() if off(q) <= rho])
    df = np.array(delta_from_chi([Pf[win, p[win]].sum() for p in perm])); errs.append(abs(df - dl[3:6]).max())
    print("  window %d: RSI at b %s, error %.1e" % (rho, fmt(df), errs[-1]))
assert errs[2] < 1e-2 and errs[2] < errs[0]

def chern(q, mass, e0=.1):
    def H(kx, ky):
        z = np.sin(kx) + 1j*np.sin(ky); z = {1: z, 2: z*z, 3: z.conj()}[q]
        h = np.zeros(np.shape(kx) + (2, 2), complex); dz = mass + np.cos(kx) + np.cos(ky)
        h[..., 0, 0], h[..., 1, 1], h[..., 1, 0], h[..., 0, 1] = dz, -dz, z, np.conj(z)
        return e0 * h
    return dict(tau=[A_, A_], l=[0, q], H=H, bands=[0])
print("Chern models, orbitals l=0 and l at a, energy scale 0.1 Eh")
for q, mass in ((1, 1), (1, -1), (3, 1), (2, 1)):
    B, d, err, C, e, v = analyse(chern(q, mass)); assert C != 0
    print("  l=%d m=%+d: C %+d nu %d RSI %s err %.0e" % (q, mass, C, nu_p4(B), fmt(d), err))
B2 = data_p2(chern(2, 1)); assert abs(C) == 2 and B2 == list(E2[:, 0])
print("  l=2 band as p2: RSI %s, Nmin %d, yet C %+d" % (fmt(rsi_p2(B2)), abs(rsi_p2(B2)).sum(), C))

# ethylene: z along C=C, molecule in the yz plane, x normal to it
def boys(Cm, r, seed):
    k = Cm.shape[1]; Cm = Cm @ np.linalg.qr(np.random.default_rng(seed).normal(size=(k, k)))[0]
    R = np.einsum('pi,xpq,qj->xij', Cm, r, Cm)
    for _ in range(1000):
        big = 0
        for i, j in combinations(range(k), 2):
            d, o = (R[:, i, i] - R[:, j, j]) / 2, R[:, i, j]
            al = np.arctan2(2 * d @ o, d @ d - o @ o) / 4; big = max(big, abs(al))
            J = np.eye(k); J[i, i] = J[j, j] = np.cos(al); J[j, i] = np.sin(al); J[i, j] = -np.sin(al)
            R = J.T @ R @ J; Cm = Cm @ J
        if big < 1e-9: break
    return Cm
def ethylene(rcc, rch=2.0, ang=120.0):
    y, z = rch*np.sin(np.radians(180-ang)), rcc/2 + rch*np.cos(np.radians(180-ang))
    at = [('C', (0, 0, a*rcc/2)) for a in (1, -1)] + [('H', (0, b*y, a*z)) for a in (1, -1) for b in (1, -1)]
    mol = gto.M(atom=at, unit='Bohr', basis='6-31g', verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel(); assert mf.converged
    S, xyz, labs = mol.intor('int1e_ovlp'), mol.atom_coords(), mol.ao_labels(fmt=False)
    key = {(q[0], q[2], q[3]): i for i, q in enumerate(labs)}
    def op(sg):
        U = np.zeros_like(S)
        for i, q in enumerate(labs):
            a = int(np.argmin(np.linalg.norm(xyz - xyz[q[0]] * np.array(sg), axis=1)))
            U[key[(a, q[2], q[3])], i] = sg['xyz'.index(q[3])] if q[3] else 1
        assert np.allclose(U.T @ S @ U, S) and np.allclose(U.T @ mf.get_hcore() @ U, mf.get_hcore())
        return S @ U
    Co = mf.mo_coeff[:, mf.mo_occ > 0]
    ops = [op([1 if a == b else -1 for b in range(3)]) for a in range(3)]
    return mol, mf, Co, ops, op([-1, 1, 1]), [-np.trace(Co.T @ U @ Co) for U in ops]
mol, mf, Co, ops, mir, dm = ethylene(2.5); no = Co.shape[1]
assert np.allclose(dm, [-2, 0, -2], atol=1e-6) and np.allclose(ethylene(2.8)[5], dm, atol=1e-6)
print("C2H4 RHF/6-31G: CC 2.5 bohr, CH 2.0 bohr, HCC 120 deg (repeat at CC 2.8 bohr)")
print("  E %.6f Eh, occupied %d, HOMO-LUMO gap %.4f Eh" % (mf.e_tot, no, mf.mo_energy[no] - mf.mo_energy[no-1]))
print("  RSI on C2 axes x y z from canonical MOs:", fmt(dm))
r = mol.intor('int1e_r'); par = np.diag(Co.T @ mir @ Co); assert np.sum(par < 0) == 1
sets = {"sigma/pi": np.hstack([boys(Co[:, par > 0], r, 0), Co[:, par < 0]]), "bent": boys(Co, r, 0)}
non = {}
for name, Lm in sets.items():
    cen = np.einsum('pi,xpq,qi->ix', Lm, r, Lm); non[name] = []
    for a in range(3):
        dg = np.diag(Lm.T @ ops[a] @ Lm); on = np.linalg.norm(np.delete(cen, a, 1), axis=1) < 1e-4
        assert np.allclose(abs(dg[on]), 1, atol=1e-4) and np.allclose(dg[~on], 0, atol=1e-4)
        mp_, mm = int((dg[on] > 0).sum()), int((dg[on] < 0).sum())
        assert mm - mp_ == round(dm[a]); non[name].append((mp_, mm))
    print("  %s Boys: (m+,m-) on x y z:" % name, non[name], "max |x centroid| %.4f bohr" % abs(cen[:, 0]).max())
assert non["sigma/pi"][1] == (1, 1) and non["bent"][1] == (0, 0)
assert non["sigma/pi"][0] == non["bent"][0] == (2, 0)
print("every check passed")
```

Output:

```
general orbit, p4 data (G0-3,M0-3,X+-): [1 1 1 1 1 1 1 1 2 2]
p2 EBR rank 5 ; gcd of rank minors 2 ; of next lower 1
p4 EBR rank 8 ; gcd of rank minors 4 ; of next lower 1
p4 N=1: data 32, integer RSI 8 (of these N<Nmin 0), obstructed for atoms at a 4
p4 N=2: data 300, integer RSI 78 (of these N<Nmin 40), obstructed for atoms at a 28
p4 N=3: data 1600, integer RSI 400 (of these N<Nmin 264), obstructed for atoms at a 116
p4 N=4: data 6125, integer RSI 1543 (of these N<Nmin 1140), obstructed for atoms at a 368
p2 N=1: data 16, integer RSI 8 (of these N<Nmin 0)
p2 N=2: data 81, integer RSI 41 (of these N<Nmin 8)
p2 N=3: data 256, integer RSI 128 (of these N<Nmin 32)
p2 N=4: data 625, integer RSI 313 (of these N<Nmin 88)
RSI order: a1 a2 a3 b1 b2 b3 c
hybrid gamma=0.10 lambda=0.02 Eh: data [1 0 0 0 1 0 0 0 1 0]
  RSI [-1 -1 -1 0 0 0 0] Nmin 1 C 0 direct gap 0.1600 Eh, trace error 3.3e-16
hybrid gamma=0.02 lambda=0.10 Eh: data [1 0 0 0 0 0 1 0 0 1]
  RSI [0 0 0 -1 -1 -1 0] Nmin 1 C 0 direct gap 0.1600 Eh, trace error 4.4e-16
hybrid gamma=lambda=0.06 Eh: direct gap 0.000000 Eh
Lieb: t=0.05 Eh, corner amplitude s=0.7, a-c hopping -0.01 Eh
  lower top 0.0283 Eh, upper bottom 0.2000 Eh, gap 0.1717 Eh
  upper: data [0 0 1 0 1 0 0 0 0 1] RSI [0 0 0 0 1 0 0] C 0
  upper: min squared overlap with d@b trial 0.9981
  lower: data [2 0 0 0 0 1 0 1 2 0] RSI [-1 -1 -1 0 -1 0 -1]
  lower: N 2, Nmin 6 (a 1, b 3, c 2), C 0, trace error 3.3e-16
  lower as p2: RSI [-1 -1 -1 1] Nmin 4
  flake: 936 sites, disorder +-0.02 Eh, mu 0.1141 Eh
  window 1: RSI at b [-0.0819 -1.1285 -0.0819], error 1.3e-01
  window 3: RSI at b [-0.0003 -1.0004 -0.0003], error 4.5e-04
  window 5: RSI at b [0 -1 0], error 6.1e-06
Chern models, orbitals l=0 and l at a, energy scale 0.1 Eh
  l=1 m=+1: C -1 nu 3 RSI [0.25 -0.5 -0.25 0.25 0.5 -0.25 0.5] err 1e-11
  l=1 m=-1: C +1 nu 1 RSI [-0.25 -0.5 -0.75 0.75 0.5 0.25 0.5] err 1e-11
  l=3 m=+1: C +1 nu 1 RSI [-0.25 -0.5 0.25 -0.25 0.5 0.25 0.5] err 1e-11
  l=2 m=+1: C -2 nu 2 RSI [-0.5 0 -0.5 0.5 1 0.5 0] err 7e-07
  l=2 band as p2: RSI [-1 0 0 0], Nmin 1, yet C -2
C2H4 RHF/6-31G: CC 2.5 bohr, CH 2.0 bohr, HCC 120 deg (repeat at CC 2.8 bohr)
  E -78.002903 Eh, occupied 8, HOMO-LUMO gap 0.5516 Eh
  RSI on C2 axes x y z from canonical MOs: [-2 0 -2]
  sigma/pi Boys: (m+,m-) on x y z: [(2, 0), (1, 1), (3, 1)] max |x centroid| 0.0000 bohr
  bent Boys: (m+,m-) on x y z: [(2, 0), (0, 0), (2, 0)] max |x centroid| 0.5984 bohr
every check passed
```
